**Phase error of the Yee scheme along a grid axis**

For N cells per wavelength in the medium and a very small time step, the extra phase lag per wavelength is 360°[(N/π) arcsin(π/N) − 1], which is 1.497° at N = 20. The Courant number is S = vΔt/Δ, with v the wave speed in the medium, Δt the time step and Δ the cell side. The program asserts that lags measured in time-domain runs agree with the dispersion relation for four pairs of N and S, and that symbolic derivatives reproduce the first two terms of the expansion. It also compares the spectrum of a three-dimensional discrete curl-curl operator with the general dispersion relation, and obtains the stability limit S = 0.577 from it. For a fused-silica phase-shift mask at 193 nm with a rough index of 1.56, the output shows a true shift of 180.92° and a grid value of 182.47°. Two runs through the silica-air interface are asserted to agree with that grid value. The last part of the output sizes the finite time step, a half-cell error of etch depth, a trial change of index, interface reflection, and oblique diffraction orders in laterally uniform layers.

## Numerical verification

```python
"""
Result under test: phase error of the standard Yee FDTD scheme along a grid axis.
With N cells per wavelength in the medium and Courant number S = v*dt/cell, the
numerical wavenumber q obeys sin(pi*S/N) = S*sin(q*cell/2).  For S -> 0 the extra
phase lag per wavelength is 360*((N/pi)*asin(pi/N) - 1) degrees, 1.5 deg at N = 20.
Symbols: n = refractive index, M = time steps per optical period,
cells_vac = cells per vacuum wavelength.  Lengths in the runs are in cells.
"""
import numpy as np
import sympy as sp
from scipy.constants import c as light_speed
from scipy.optimize import brentq


def lag_per_wavelength(N, S=0.0):
    """Extra phase lag in degrees per true wavelength, from the dispersion relation."""
    x = np.pi / N
    sine = x if S == 0 else np.sin(S * x) / S
    return 360 * (np.arcsin(min(sine, 1.0)) / x - 1)


def phase_per_cell(cells_vac, n, M=None):
    """Numerical phase advance per cell in degrees; M=None means dt -> 0."""
    time_factor = np.pi if M is None else M * np.sin(np.pi / M)
    return np.degrees(2 * np.arcsin(n * time_factor / cells_vac))


def run_fdtd(permittivity, cells_vac, M, periods, probes):
    """Leapfrog run with a smoothly started sine source; complex probe amplitudes."""
    courant = cells_vac / M
    E = np.zeros(len(permittivity))
    H = np.zeros(len(permittivity) - 1)
    gain = courant / permittivity[1:-1]
    amplitude = np.zeros(len(probes), complex)
    total = periods * M
    for step in range(1, total + 1):
        H += courant * (E[1:] - E[:-1])
        E[1:-1] += gain * (H[1:] - H[:-1])
        u = min(step / (10 * M), 1.0)
        ramp = u**3 * (10 - 15 * u + 6 * u * u)
        E[0] = ramp * np.sin(2 * np.pi * step / M)
        if step > total - 4 * M:
            amplitude += E[probes] * np.exp(-2j * np.pi * step / M)
    return amplitude


# --- Time-domain measurement of the lag in a uniform medium ---
measured = {}
for N, M in [(20, 400), (20, 40), (20, 20), (10, 200)]:
    amp = run_fdtd(np.ones(700), N, M, 28, np.array([2 * N, 3 * N, 7 * N]))
    lag_one = -np.degrees(np.angle(amp[1] / amp[0]))
    lag_five = -np.degrees(np.angle(amp[2] / amp[0]))
    predicted = lag_per_wavelength(N, N / M)
    assert abs(lag_one - predicted) < 0.01, (N, M, lag_one, predicted)
    assert abs(lag_five / 5 - predicted) < 0.005, (N, M, lag_five, predicted)
    measured[N, M] = (lag_one, lag_five)

# --- Expansion of the numerical wavenumber by symbolic differentiation ---
x, S = sp.symbols("x S", positive=True)
half_phase = sp.asin(sp.sin(S * x) / S)
third = sp.diff(half_phase, x, 3).subs(x, 0) / 6
fifth = sp.diff(half_phase, x, 5).subs(x, 0) / 120
assert sp.simplify(third - (1 - S**2) / 6) == 0
assert sp.simplify(fifth - (1 - S**2) * (9 - S**2) / 120) == 0
leading = 360 * float(third.subs(S, 0)) * (np.pi / 20)**2
following = 360 * float(fifth.subs(S, 0)) * (np.pi / 20)**4
closed = lag_per_wavelength(20)
assert abs(leading + following - closed) < 0.001
assert abs(closed - 1.5) < 0.01

# --- Full three-dimensional discrete curl-curl operator, periodic box ---
shape = (8, 4, 2)


def forward_difference(axis):
    matrix = np.eye(1)
    for i, size in enumerate(shape):
        identity = np.eye(size)
        factor = np.roll(identity, 1, axis=1) - identity if i == axis else identity
        matrix = np.kron(matrix, factor)
    return matrix


Dx, Dy, Dz = [forward_difference(i) for i in range(3)]
Z = np.zeros_like(Dx)
curl = np.block([[Z, -Dz, Dy], [Dz, Z, -Dx], [-Dy, Dx, Z]])
spectrum = np.linalg.eigvalsh(curl.T @ curl)
expected = []
for index in np.ndindex(shape):
    value = sum(4 * np.sin(np.pi * j / size)**2 for j, size in zip(index, shape))
    expected += [0.0, value, value]
assert np.allclose(spectrum, np.sort(expected), atol=1e-9)
courant_limit = 2 / np.sqrt(spectrum[-1])   # leapfrog needs omega_max*dt < 2
assert abs(courant_limit - 1 / np.sqrt(3)) < 1e-9

# --- Cells needed for a lag of 0.5 degree per wavelength ---
target = 0.5
cells_needed = brentq(lambda N: lag_per_wavelength(N) - target, 10, 100)
cells_estimate = np.pi * np.sqrt(60 / target)
assert abs(cells_estimate / cells_needed - 1) < 0.01

# --- Worked example: etched fused-silica phase-shift mask ---
wavelength, n, N, depth_cells = 193.0, 1.56, 20, 28
cells_vac = N * n
cell = wavelength / cells_vac
depth = depth_cells * cell
ideal_depth = wavelength / (2 * (n - 1))
true_shift = 360 * (n - 1) * depth / wavelength
silica_waves, air_waves = depth * n / wavelength, depth / wavelength
silica_error = silica_waves * lag_per_wavelength(N)
air_error = air_waves * lag_per_wavelength(cells_vac)
shift_error = silica_error - air_error
grid_shift = true_shift + shift_error

M_mask = 400
transmitted = []
for interface in (300, 300 + depth_cells):       # etched, then unetched column
    eps = np.where(np.arange(700) < interface, n**2, 1.0)
    transmitted.append(run_fdtd(eps, cells_vac, M_mask, 34, np.array([360]))[0])
run_shift = -np.degrees(np.angle(transmitted[1] / transmitted[0])) % 360
finite_dt_shift = depth_cells * (phase_per_cell(cells_vac, n, M_mask)
                                 - phase_per_cell(cells_vac, 1.0, M_mask))
assert abs(run_shift - finite_dt_shift) < 0.02, (run_shift, finite_dt_shift)
assert abs(run_shift - grid_shift) < 0.05
period_fs = wavelength * 1e-9 / light_speed * 1e15

# --- Sizes of effects outside the normal-incidence, small-step estimate ---
M_limit = cells_vac / courant_limit               # vacuum sets the 3D time step
limit_shift = depth_cells * (phase_per_cell(cells_vac, n, M_limit)
                             - phase_per_cell(cells_vac, 1.0, M_limit))
half_cell_phase = 360 * (n - 1) * (cell / 2) / wavelength
index_uncertainty = 0.01
index_phase = 360 * index_uncertainty * depth / wavelength
reflectance = ((n - 1) / (n + 1))**2
repeat_cells = 168


def oblique_phase(order, index, numerical):
    """Phase over the etch depth in degrees for a diffraction order, dt -> 0."""
    k_side = 2 * np.pi * order / repeat_cells
    if numerical:
        root = np.sqrt((np.pi * index / cells_vac)**2 - np.sin(k_side / 2)**2)
        k_depth = 2 * np.arcsin(root)
    else:
        k_depth = np.sqrt((2 * np.pi * index / cells_vac)**2 - k_side**2)
    return np.degrees(k_depth) * depth_cells


order_data = []
for order in (1, 3):
    exact = oblique_phase(order, n, False) - oblique_phase(order, 1.0, False)
    grid = oblique_phase(order, n, True) - oblique_phase(order, 1.0, True)
    order_data.append((order, exact - true_shift, grid - exact))

print("UNIFORM MEDIUM, 20 cells per wavelength")
print(f"pi/N = {np.pi / 20:.5f} rad")
print(f"leading term of lag, S->0: {leading:.4f} deg per wavelength")
print(f"next term of lag, S->0: {following:.4f} deg per wavelength")
print(f"closed-form lag, S->0: {closed:.4f} deg per wavelength")
print(f"relative excess of wavenumber: {closed / 3.6:.4f} percent")
print(f"relative deficit of phase speed: {100 * (1 - 1 / (1 + closed / 360)):.4f} percent")
for S_value in (0.05, 0.1, 0.5, courant_limit, 1.0):
    print(f"formula lag at S = {S_value:.4f}: "
          f"{abs(lag_per_wavelength(20, S_value)):.4f} deg per wavelength")
print("TIME-DOMAIN RUNS")
for (N_run, M_run), (one, five) in measured.items():
    print(f"N = {N_run}, S = {N_run / M_run:.2f}: lag {one:.3f} deg after 1 wavelength, "
          f"{five:.3f} deg after 5")
print(f"formula lag at N = 10, S = 0.05: {lag_per_wavelength(10, 0.05):.4f} deg per wavelength")
print(f"3D stability limit of S: {courant_limit:.4f}")
print(f"cells per wavelength for {target} deg: {cells_needed:.2f} exact, "
      f"{cells_estimate:.2f} leading order")
print("MASK EXAMPLE")
print(f"vacuum wavelength {wavelength:.0f} nm, silica index {n:.2f} (rough)")
print(f"wavelength in silica: {wavelength / n:.2f} nm")
print(f"cell side: {cell:.3f} nm; cells per wavelength in air: {cells_vac:.1f}")
print(f"etch depth: {depth_cells} cells = {depth:.2f} nm")
print(f"depth for exactly 180 deg: {ideal_depth:.2f} nm")
print(f"depth in wavelengths: silica {silica_waves:.4f}, air {air_waves:.4f}")
print(f"lag per wavelength in air, S->0: {lag_per_wavelength(cells_vac):.4f} deg")
print(f"lag over depth: silica {silica_error:.3f} deg, air {air_error:.3f} deg")
print(f"true phase shift: {true_shift:.3f} deg")
print(f"numerical error of phase shift: {shift_error:.3f} deg")
print(f"phase shift on the grid, S->0: {grid_shift:.3f} deg")
print(f"optical period: {period_fs:.4f} fs; time step of run: {1000 * period_fs / M_mask:.3f} as")
print(f"vacuum Courant number of run: {cells_vac / M_mask:.4f}")
print(f"phase shift, time-domain run: {run_shift:.3f} deg")
print(f"phase shift, finite-step formula: {finite_dt_shift:.3f} deg")
print("EFFECTS OUTSIDE THE ESTIMATE")
print(f"shift error at the 3D stability limit: {limit_shift - true_shift:.3f} deg")
print(f"half-cell misplacement of etch floor: {half_cell_phase:.3f} deg")
print(f"trial index change of {index_uncertainty}: {index_phase:.3f} deg")
print(f"power reflectance of silica-air interface: {100 * reflectance:.2f} percent")
print(f"mask repeat: {repeat_cells} cells = {repeat_cells * cell:.1f} nm")
for order, physical, numerical in order_data:
    print(f"order {order}: true shift changes by {physical:.3f} deg, "
          f"grid error {numerical:.3f} deg")
print("all tests passed")
```

Output:

```
UNIFORM MEDIUM, 20 cells per wavelength
pi/N = 0.15708 rad
leading term of lag, S->0: 1.4804 deg per wavelength
next term of lag, S->0: 0.0164 deg per wavelength
closed-form lag, S->0: 1.4971 deg per wavelength
relative excess of wavenumber: 0.4159 percent
relative deficit of phase speed: 0.4141 percent
formula lag at S = 0.0500: 1.4934 deg per wavelength
formula lag at S = 0.1000: 1.4821 deg per wavelength
formula lag at S = 0.5000: 1.1225 deg per wavelength
formula lag at S = 0.5774: 0.9977 deg per wavelength
formula lag at S = 1.0000: 0.0000 deg per wavelength
TIME-DOMAIN RUNS
N = 20, S = 0.05: lag 1.493 deg after 1 wavelength, 7.467 deg after 5
N = 20, S = 0.50: lag 1.122 deg after 1 wavelength, 5.612 deg after 5
N = 20, S = 1.00: lag -0.000 deg after 1 wavelength, -0.000 deg after 5
N = 10, S = 0.05: lag 6.186 deg after 1 wavelength, 30.929 deg after 5
formula lag at N = 10, S = 0.05: 6.1857 deg per wavelength
3D stability limit of S: 0.5774
cells per wavelength for 0.5 deg: 34.48 exact, 34.41 leading order
MASK EXAMPLE
vacuum wavelength 193 nm, silica index 1.56 (rough)
wavelength in silica: 123.72 nm
cell side: 6.186 nm; cells per wavelength in air: 31.2
etch depth: 28 cells = 173.21 nm
depth for exactly 180 deg: 172.32 nm
depth in wavelengths: silica 1.4000, air 0.8974
lag per wavelength in air, S->0: 0.6111 deg
lag over depth: silica 2.096 deg, air 0.548 deg
true phase shift: 180.923 deg
numerical error of phase shift: 1.548 deg
phase shift on the grid, S->0: 182.471 deg
optical period: 0.6438 fs; time step of run: 1.609 as
vacuum Courant number of run: 0.0780
phase shift, time-domain run: 182.469 deg
phase shift, finite-step formula: 182.469 deg
EFFECTS OUTSIDE THE ESTIMATE
shift error at the 3D stability limit: 1.443 deg
half-cell misplacement of etch floor: 3.231 deg
trial index change of 0.01: 3.231 deg
power reflectance of silica-air interface: 4.79 percent
mask repeat: 168 cells = 1039.2 nm
order 1: true shift changes by 2.036 deg, grid error 1.531 deg
order 3: true shift changes by 21.550 deg, grid error 1.365 deg
all tests passed
```
